# Straight orientation paths, facets and corners on a crystal regrowth front: a numerical check

```python
"""
Result under test: a growth front whose normal speed V depends only on its
orientation carries each orientation along a straight line with velocity
c = V n + V' tau. Its radius of curvature changes as R0 + t (V + V''), which
predicts corners and facets.
Symbols: phi = angle of the normal n = (sin phi, cos phi) from [001] in a (110)
section; tau = dn/dphi; n points from crystal into amorphous material;
V(phi) = v111 + a |cos(phi)^2 - 1/3|, with a cusp at the {111} angle.
Lengths in nm, times in s. Ridge: crystal bulges. Pocket: crystal is hollow.
The independent side is a monotone finite-difference solution of
dh/dt = sqrt(1 + p^2) V, where y = h(x,t) is the front and p = dh/dx.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import fsolve, brentq

v001, v111 = 0.1, 0.005
radius = 20.0
temperature = 823.0
a = 1.5 * (v001 - v111)
phi111 = np.arccos(1 / np.sqrt(3))
phi_flank = np.radians(70.0)
deg = np.degrees


def speed(phi):
    return v111 + a * np.abs(np.cos(phi)**2 - 1 / 3)


def speed_slope(phi):
    return -a * np.sin(2 * phi) * np.sign(np.cos(phi)**2 - 1 / 3)


def stiffness(phi):
    """V + V'' away from the cusp."""
    side = np.sign(np.cos(phi)**2 - 1 / 3)
    return v111 + side * (a / 6 - 1.5 * a * np.cos(2 * phi))


def normal(phi):
    return np.array([np.sin(phi), np.cos(phi)])


def tangent(phi):
    return np.array([np.cos(phi), -np.sin(phi)])


def ray_velocity(phi):
    return speed(phi) * normal(phi) + speed_slope(phi) * tangent(phi)


# Derivatives of the model speed against finite differences
for angle in np.radians([10.0, 30.0, 50.0, 65.0]):
    d = 1e-4
    first = (speed(angle + d) - speed(angle - d)) / (2 * d)
    second = (speed(angle + d) - 2 * speed(angle) + speed(angle - d)) / d**2
    assert abs(first - speed_slope(angle)) < 1e-7
    assert abs(speed(angle) + second - stiffness(angle)) < 1e-6

# Three dimensions: the common point of three neighbouring moving planes
n0 = np.array([0.3, 0.5, 0.8])
n0 /= np.linalg.norm(n0)
normals = [n0]
for shift in ([1e-5, 0, 0], [0, 1e-5, 0]):
    m = n0 + np.array(shift)
    normals.append(m / np.linalg.norm(m))
normals = np.array(normals)
plane_speeds = 1 + 0.3 * np.sum(normals**4, axis=1)
common_point = np.linalg.solve(normals, plane_speeds)
gradient = 1.2 * n0**3
c3 = plane_speeds[0] * n0 + gradient - n0 * (n0 @ gradient)
error_3d = np.max(np.abs(common_point - c3))
assert error_3d < 1e-4


# Finite-difference front
def hamiltonian(p):
    s2 = 1 + p * p
    return np.sqrt(s2) * (v111 + a * np.abs(1 / s2 - 1 / 3))


p_scan = np.linspace(-np.tan(phi_flank), np.tan(phi_flank), 20001)
max_wave = 1.05 * np.max(np.abs(np.diff(hamiltonian(p_scan)) / np.diff(p_scan)))


def grow(start, dx, times, local=1.0):
    """Lax-Friedrichs scheme; local is an optional position factor of V."""
    h, now, fronts = start.copy(), 0.0, {}
    alpha = max_wave * np.max(local)
    for target in times:
        steps = int(np.ceil((target - now) * alpha / (0.5 * dx)))
        dt = (target - now) / steps
        for _ in range(steps):
            p = np.diff(h) / dx
            left = np.concatenate((p[:1], p))
            right = np.concatenate((p, p[-1:]))
            h = h + dt * (local * hamiltonian(0.5 * (left + right))
                          + 0.5 * alpha * (right - left))
        now = target
        fronts[target] = h.copy()
    return fronts


def ridge_start(x):
    cap = np.sqrt(np.maximum(radius**2 - x**2, 0))
    flank = (radius - np.abs(x) * np.sin(phi_flank)) / np.cos(phi_flank)
    return np.where(np.abs(x) < radius * np.sin(phi_flank), cap, flank)


phi_grid = np.sort(np.append(np.linspace(0, phi_flank, 3501), phi111))


def plane_heights(x, t, sign):
    """Heights of all moving planes at x; sign +1 ridge, -1 pocket."""
    support = sign * radius + t * speed(phi_grid)
    return ((support[None, :] - sign * np.abs(x)[:, None] * np.sin(phi_grid))
            / np.cos(phi_grid))


ridge_times = [25.0, 50.0, 75.0, 150.0, 200.0, 240.0, 300.0]
x_test = np.arange(0, 45.1, 0.4)
mesh_error = {}
pocket_error = {}
for dx in (0.04, 0.02):
    x = np.linspace(-60, 60, int(round(120 / dx)) + 1)
    ridge = grow(ridge_start(x), dx, ridge_times)
    pocket = grow(-ridge_start(x), dx, [20.0])
    mesh_error[dx] = max(
        np.max(np.abs(np.interp(x_test, x, ridge[t])
                      - plane_heights(x_test, t, 1).min(axis=1)))
        for t in ridge_times)
    pocket_error[dx] = np.max(np.abs(
        np.interp(-x_test, x, pocket[20.0])
        - plane_heights(x_test, 20.0, -1).max(axis=1)))
# The scheme is first order, so a small error that shrinks is expected.
# Heights are compared every 0.4 nm, which can miss the peak error at a corner.
assert mesh_error[0.02] < 0.1 and mesh_error[0.02] < mesh_error[0.04]
assert pocket_error[0.02] < 0.1 and pocket_error[0.02] < pocket_error[0.04]

x_mid = 0.5 * (x[1:] + x[:-1])


def front_angles(h):
    return np.arctan(-np.diff(h) / dx)


def locate(h, phi):
    """Point of the ridge front, x > 0, that has orientation phi."""
    right = x_mid > 0
    px = np.interp(phi, front_angles(h)[right], x_mid[right])
    return np.array([px, np.interp(px, x, h)])


def edge_angle(h, corner_x, side):
    """Orientation extrapolated to a corner from one side."""
    near, far = np.interp([corner_x + 0.2 * side, corner_x + 0.4 * side],
                          x_mid, front_angles(h))
    return 2 * near - far


# Straight path of one orientation
phi_ray = np.radians(30.0)
c_ray = ray_velocity(phi_ray)
path_error = 0.0
for t in (25.0, 50.0, 75.0):
    predicted = radius * normal(phi_ray) + t * c_ray
    path_error = max(path_error,
                     np.linalg.norm(locate(ridge[t], phi_ray) - predicted))
assert path_error < 0.1
ray_tilt = np.arctan2(c_ray[0], c_ray[1])

# Radius of curvature
chord = np.linalg.norm(locate(ridge[75.0], np.radians(35.0))
                       - locate(ridge[75.0], np.radians(25.0)))
radius_numeric = chord / np.radians(10.0)
radius_formula = radius + 75.0 * stiffness(phi_ray)
assert abs(radius_numeric / radius_formula - 1) < 0.03

# Corner times and surviving orientations
delta = phi_flank - phi111
cusp_slope = a * np.sin(2 * phi111)
jump = 2 * cusp_slope
t1 = radius / (2 * v001 - 3 * v111)
t2 = radius / (v001 - 2 * v111)
t3 = (radius * (1 - np.cos(delta))
      / (v111 * np.cos(delta) + cusp_slope * np.sin(delta) - speed(phi_flank)))


def surviving(t):
    x_fine = np.linspace(0, 45, 2251)
    return np.unique(phi_grid[plane_heights(x_fine, t, 1).argmin(axis=1)])


small = np.radians(0.1)
assert surviving(0.9 * t1).min() == 0
assert surviving(1.02 * t1).min() > np.radians(5)
assert surviving(0.9 * t2).min() < phi111 - small
assert abs(surviving(1.02 * t2).min() - phi111) < 1e-12
for factor, expected in ((0.9, True), (1.02, False)):
    s = surviving(factor * t3)
    found = np.any((s > phi111 + small) & (s < phi_flank - small))
    assert bool(found) == expected


def apex_angle(t):
    if t <= t1:
        return 0.0
    if t >= t2:
        return phi111
    return np.arccos(np.sqrt((radius - (a / 3 - v111) * t) / (a * t)))


apex_numeric = {}
for t in (75.0, 150.0, 200.0, 240.0, 300.0):
    apex_numeric[t] = edge_angle(ridge[t], 0.0, 1)
    assert abs(apex_numeric[t] - apex_angle(t)) < np.radians(0.7)


# Facet lengths. The solver value is the stretch within 0.5 deg of {111}: it
# can include some curved arc and depends on the mesh, so it is approximate.
def facet_numeric(t):
    flat = ((x_mid > 0)
            & (np.abs(front_angles(ridge[t]) - phi111) < np.radians(0.5)))
    return np.ptp(x_mid[flat]) / np.cos(phi111)


h_facet = radius + 300.0 * v111
h_flank = radius + 300.0 * speed(phi_flank)
facet_300 = ((h_flank - h_facet * np.cos(delta)) / np.sin(delta)
             + h_facet * np.tan(phi111))
facet_formula = {75.0: jump * 75.0, 150.0: jump * 150.0, 300.0: facet_300}
for t, length in facet_formula.items():
    assert abs(facet_numeric(t) / length - 1) < 0.05
apex_height = h_facet / np.cos(phi111)
apex_height_numeric = np.interp(0.0, x, ridge[300.0])
false_height = radius + 300.0 * v001
assert abs(apex_height_numeric - apex_height) < 0.1


# Corner in the pocket: two orientations share one point
def pocket_point(phi, t):
    return -radius * normal(phi) + t * ray_velocity(phi)


def pocket_corner(t):
    half = jump * t / (2 * radius)
    pair, _, flag, _ = fsolve(
        lambda q: pocket_point(q[0], t) - pocket_point(q[1], t),
        [phi111 - half, phi111 + half], full_output=True)
    assert flag == 1 and pair[0] < phi111 < pair[1] < phi_flank
    return pair, pocket_point(pair[0], t)


pair, corner = pocket_corner(20.0)
bend = np.diff(pocket[20.0], 2)
x_inner = x[1:-1]
window = (x_inner > -30) & (x_inner < -5)
corner_x_numeric = x_inner[window][np.argmax(bend[window])]
assert abs(corner_x_numeric - corner[0]) < 0.08
angle_in = edge_angle(pocket[20.0], corner[0], 1)
angle_out = edge_angle(pocket[20.0], corner[0], -1)
assert abs(angle_in - pair[0]) < np.radians(0.7)
assert abs(angle_out - pair[1]) < np.radians(0.7)
corner_velocity = (pocket_corner(20.1)[1] - pocket_corner(19.9)[1]) / 0.2
for angle in pair:
    assert abs(corner_velocity @ normal(angle) - speed(angle)) < 1e-5
early_pair, _ = pocket_corner(1.0)
assert abs((early_pair[1] - early_pair[0]) / (jump / radius) - 1) < 0.02

# Neglected effects, with rough inputs
kT = const.k * temperature / const.e
driving, interface_energy, atom_volume = 0.1, 0.5, 0.02
capillary_energy = interface_energy * 1e-18 / const.e * atom_volume / radius
capillary_change = 1 - ((1 - np.exp(-(driving - capillary_energy) / kT))
                        / (1 - np.exp(-driving / kT)))
capillary_length = capillary_energy * radius / driving
activation = 2.7
per_kelvin = np.exp(activation * const.e / const.k
                    * (1 / temperature - 1 / (temperature + 1))) - 1
stress, activation_volume = 0.5, 0.005
stress_change = np.exp(stress * 1e9 * activation_volume * 1e-27
                       / (const.k * temperature)) - 1
x_coarse = np.linspace(-60, 60, 1201)
bent = grow(np.zeros_like(x_coarse), 0.1, [75.0], 1 + x_coarse / 100)[75.0]
tilt_numeric = -np.arctan((bent[601] - bent[599]) / 0.2)
tilt_formula = -75.0 * v001 / 100
assert abs(tilt_numeric / tilt_formula - 1) < 0.02
t2_twinned = radius / (v001 - 4 * v111)
nucleation_onset = 1e4

phi_zero = brentq(stiffness, np.radians(20), np.radians(50))
print(f"temperature {temperature:.0f} K, ridge radius {radius:.0f} nm")
print(f"v001 {v001:.3f}, v111 {v111:.3f}, a {a:.4f} nm/s")
print(f"V at 90 deg (110): {speed(np.pi / 2):.4f} nm/s")
print(f"angle of {{111}}: {deg(phi111):.2f} deg")
print(f"flank angle {deg(phi_flank):.0f} deg, V {speed(phi_flank):.5f} nm/s")
print(f"V+V'' at 0 deg: {stiffness(0.0):.4f} nm/s")
print(f"V+V'' at 30 deg: {stiffness(phi_ray):.5f} nm/s")
print(f"V+V'' changes sign at {deg(phi_zero):.2f} deg")
print(f"jump J of V' at {{111}}: {jump:.4f} nm/s")
print(f"3D ray test, largest error: {error_3d:.1e} (speed unit 1)")
print(f"30 deg: V {speed(phi_ray):.5f}, V' {speed_slope(phi_ray):.5f} nm/s")
print(f"30 deg ray velocity x, y: {c_ray[0]:.5f}, {c_ray[1]:.5f} nm/s")
print(f"30 deg ray direction from [001]: {deg(ray_tilt):.2f} deg")
print(f"30 deg path, largest error to 75 s: {path_error:.4f} nm")
print(f"radius at 30 deg, 75 s, formula: {radius_formula:.2f} nm")
print(f"radius at 30 deg, 75 s, front solver: {radius_numeric:.2f} nm")
print(f"t1 top corner forms: {t1:.1f} s")
print(f"t3 lower facet edge meets flank: {t3:.1f} s")
print(f"t2 facets meet at apex: {t2:.1f} s")
for t, value in apex_numeric.items():
    print(f"apex angle {t:.0f} s: formula {deg(apex_angle(t)):.2f}, "
          f"solver {deg(value):.2f} deg")
for t, value in facet_formula.items():
    print(f"facet length {t:.0f} s: formula {value:.2f}, "
          f"solver {facet_numeric(t):.2f} nm")
print(f"apex height 300 s: formula {apex_height:.2f}, "
      f"solver {apex_height_numeric:.2f} nm")
print(f"false height of continued 0 deg ray: {false_height:.2f} nm")
for mesh in (0.04, 0.02):
    print(f"mesh {mesh:.2f} nm: sampled ridge error {mesh_error[mesh]:.4f}, "
          f"pocket error {pocket_error[mesh]:.4f} nm")
print(f"pocket corner 20 s at x, y: {corner[0]:.3f}, {corner[1]:.3f} nm")
print(f"pocket corner x from solver: {corner_x_numeric:.2f} nm")
print(f"pocket corner angles: {deg(pair[0]):.2f}, {deg(pair[1]):.2f} deg")
print(f"the same from solver: {deg(angle_in):.2f}, {deg(angle_out):.2f} deg")
print(f"corner velocity x, y: {corner_velocity[0]:.5f}, "
      f"{corner_velocity[1]:.5f} nm/s")
print(f"early swallowed range J/R: {deg(jump / radius):.3f} deg/s")
print(f"rough: driving {driving} eV/atom, interface {interface_energy} J/m2")
print(f"rough: atomic volume {atom_volume} nm3, kT {kT:.4f} eV")
print(f"capillary slowing of ridge at initial R: {100 * capillary_change:.2f} %")
print(f"capillary length: {capillary_length:.2f} nm")
print(f"speed change per K ({activation} eV): {100 * per_kelvin:.2f} %")
print(f"rough: stress {stress} GPa, act. volume {activation_volume} nm3")
print(f"speed gain by stress that aids growth: {100 * stress_change:.0f} %")
print("dopant case: V rises by v001 over 100 nm, flat (001) front")
print(f"tilt in 75 s: formula {deg(tilt_formula):.2f}, "
      f"solver {deg(tilt_numeric):.2f} deg")
print(f"t2 if v111 doubles by twinning: {t2_twinned:.1f} s")
print(f"300 s / rough nucleation onset {nucleation_onset:.0f} s: "
      f"{300 / nucleation_onset:.3f}")
print("finished without a failed check")
```

It prints:

```
temperature 823 K, ridge radius 20 nm
v001 0.100, v111 0.005, a 0.1425 nm/s
V at 90 deg (110): 0.0525 nm/s
angle of {111}: 54.74 deg
flank angle 70 deg, V 0.03583 nm/s
V+V'' at 0 deg: -0.1850 nm/s
V+V'' at 30 deg: -0.07813 nm/s
V+V'' changes sign at 41.14 deg
jump J of V' at {111}: 0.2687 nm/s
3D ray test, largest error: 6.6e-06 (speed unit 1)
30 deg: V 0.06438, V' -0.12341 nm/s
30 deg ray velocity x, y: -0.07469, 0.11745 nm/s
30 deg ray direction from [001]: -32.45 deg
30 deg path, largest error to 75 s: 0.0042 nm
radius at 30 deg, 75 s, formula: 14.14 nm
radius at 30 deg, 75 s, front solver: 14.14 nm
t1 top corner forms: 108.1 s
t3 lower facet edge meets flank: 161.7 s
t2 facets meet at apex: 222.2 s
apex angle 75 s: formula 0.00, solver 0.02 deg
apex angle 150 s: formula 37.02, solver 37.06 deg
apex angle 200 s: formula 50.56, solver 50.62 deg
apex angle 240 s: formula 54.74, solver 54.73 deg
apex angle 300 s: formula 54.74, solver 54.74 deg
facet length 75 s: formula 20.15, solver 20.02 nm
facet length 150 s: formula 40.31, solver 39.73 nm
facet length 300 s: formula 68.42, solver 67.97 nm
apex height 300 s: formula 37.24, solver 37.23 nm
false height of continued 0 deg ray: 50.00 nm
mesh 0.04 nm: sampled ridge error 0.1229, pocket error 0.0200 nm
mesh 0.02 nm: sampled ridge error 0.0530, pocket error 0.0104 nm
pocket corner 20 s at x, y: -16.174, -11.283 nm
pocket corner x from solver: -16.16 nm
pocket corner angles: 46.81, 61.98 deg
the same from solver: 46.80, 61.98 deg
corner velocity x, y: 0.01153, 0.02316 nm/s
early swallowed range J/R: 0.770 deg/s
rough: driving 0.1 eV/atom, interface 0.5 J/m2
rough: atomic volume 0.02 nm3, kT 0.0709 eV
capillary slowing of ridge at initial R: 1.45 %
capillary length: 0.62 nm
speed change per K (2.7 eV): 4.73 %
rough: stress 0.5 GPa, act. volume 0.005 nm3
speed gain by stress that aids growth: 25 %
dopant case: V rises by v001 over 100 nm, flat (001) front
tilt in 75 s: formula -4.30, solver -4.28 deg
t2 if v111 doubles by twinning: 250.0 s
300 s / rough nucleation onset 10000 s: 0.030
finished without a failed check
```
